Dear colleague,

Hole injection from silicon into silicon nitride through a triangular barrier follows a law with two constants, A and B, and the straight line in your plot of ln(J/F²) against 1/F carries both of them. Below I derive the law from stated premises, bound the error made in the last step, and work out one set of numbers.

CONVENTIONS

I count hole energy E upward from the valence-band edge of the silicon, so that it increases downward in the usual electron band diagram. The elementary charge q is positive. The coordinate x starts at the interface and runs into the nitride, whose thickness is t. F is the magnitude of the field in the nitride. The field points away from the silicon and pulls holes into the nitride. The voltage across the nitride is Vox = F t, which excludes any voltage dropped elsewhere. J is the current per unit area. All energies in the formulas, including the barrier height φ, are in joules when the other quantities are in SI units; B then comes out in V/m and A in A/V².

PREMISES

1. The silicon emitter has one isotropic parabolic hole band of mass m_h with two spin states. Its potential is flat up to the interface. The temperature is zero, and the holes fill all states from E = 0 up to the Fermi energy W > 0.

2. At x = 0 the valence-band edge of the nitride lies an energy φ above the hole Fermi level, on the hole energy scale. The nitride holds no space charge and I leave out the image force, so the edge is the straight line

U(x) = W + φ − qFx.

3. In the nitride a hole has mass m_ox for motion along x and mass m_h for motion parallel to the interface. The parallel mass is thus the same on both sides.

4. Energy and the wave vector k_t parallel to the interface are conserved. A hole that reaches the nitride valence band is collected. The far electrode supplies no holes in the energy range from 0 to W.

5. The transmission probability has the WKB form D = exp(−2 ∫ κ dx), with κ the decay constant, the integral taken over the forbidden region, and the factor in front set to one.

6. The voltage satisfies qVox ≥ φ + W. The condition qVox > φ lets a hole at the Fermi level emerge inside the nitride; the stronger condition makes the barrier a full triangle for every hole in the emitter.

STEP 1: THE SUPPLY OF HOLES

With two spin states, the number of hole states per unit volume in a cell of wave-vector space is 2 dk_x d²k_t/(2π)³. Each hole moves towards the interface with velocity v_x = ħk_x/m_h, where k_x > 0, and gets through with probability D. Summing charge times velocity times probability gives

J = [2q/(2π)³] ∫ d²k_t ∫ dk_x (ħk_x/m_h) D.

Now introduce the energy of motion along x, E_x = ħ²k_x²/(2m_h). Differentiation gives (ħk_x/m_h) dk_x = dE_x/ħ, so the velocity cancels against the density of states in that direction.

Step 2 will show that D depends on E_x but not on k_t. The integral over k_t is therefore an area. At a given E_x the occupied states satisfy

ħ²k_t²/(2m_h) ≤ W − E_x,

which is a disc of area 2πm_h(W − E_x)/ħ². Inserting this area and collecting the constants,

J = [q m_h/(2π²ħ³)] ∫ (W − E_x) D dE_x,

with E_x running from 0 to W. It is convenient to measure energy downward from the Fermi level. With w = W − E_x,

J = [q m_h/(2π²ħ³)] ∫ w D(w) dw, w from 0 to W. (1)

The weight w has a simple meaning. A hole at the Fermi level with all its energy in the forward direction sits at w = 0, where the disc of occupied states has shrunk to a point. Lowering the forward energy opens up parallel motion and enlarges the disc in proportion to w.

STEP 2: THE TRIANGULAR BARRIER

In the nitride the total energy of a hole is

E = U(x) + p_x²/(2m_ox) + ħ²k_t²/(2m_h),

where p_x is its momentum along x. In the silicon the total energy is E_x + ħ²k_t²/(2m_h). Since E and k_t are conserved and the parallel mass is the same on both sides, the parallel terms cancel:

E_x = U(x) + p_x²/(2m_ox).

This is why D depends on E_x alone, as step 1 required. Where U(x) exceeds E_x the momentum is imaginary, p_x = iħκ, and

κ(x) = √[2m_ox(φ + w − qFx)]/ħ.

The forbidden region begins at x = 0 and ends where the square root vanishes, at

x_w = (φ + w)/(qF).

Premise 6 ensures x_w ≤ t for every w up to W. The integral of the square root follows from the substitution z = φ + w − qFx, dx = −dz/(qF):

∫ √(φ + w − qFx) dx = (φ + w)^(3/2) · 2/(3qF), x from 0 to x_w.

Multiplying by −2√(2m_ox)/ħ gives the exponent of D:

D(w) = exp{−4√(2m_ox)(φ + w)^(3/2)/(3qħF)}.

At the Fermi level, w = 0, this defines the constant

B = 4√(2m_ox) φ^(3/2)/(3qħ), (2)

and for any w

D(w) = exp[−(B/F)(1 + w/φ)^(3/2)]. (3)

Putting (3) into (1) gives the current under premises 1 to 6, before any further approximation:

J = [q m_h/(2π²ħ³)] ∫ w exp[−(B/F)(1 + w/φ)^(3/2)] dw, w from 0 to W. (4)

STEP 3: THE ENERGY WINDOW

The exponential in (4) falls as w grows, while the weight w rises. To see how wide the contributing window is, expand the power to first order:

(1 + w/φ)^(3/2) ≈ 1 + 3w/(2φ).

The transmission then becomes

D(w) ≈ exp(−B/F) exp(−w/d), (5)

with a decay energy d given by 1/d = 3B/(2φF). Inserting B from (2),

d = qħF/[2√(2m_ox φ)]. (6)

The remaining integral is elementary. With u = w/d,

∫ w exp(−w/d) dw = d² G(W/d), w from 0 to W, (7)

where G(y) = 1 − (1 + y) exp(−y). This follows by one integration by parts of u exp(−u). As y grows, G tends to 1. If the hole Fermi energy is many times d, the bottom of the hole distribution no longer matters, and the integral is d².

In that limit J = [q m_h/(2π²ħ³)] d² exp(−B/F). Equation (6) gives d² = q²ħ²F²/(8m_ox φ), and therefore

J = A F² exp(−B/F), A = q³m_h/(16π²ħ m_ox φ). (8)

This is the Fowler-Nordheim law. One power of F comes from the width of the energy window. The other comes from the disc of parallel states, whose area at the edge of that window is also proportional to F. For an electron emitter that satisfies the corresponding premises, m_h is replaced by the electron mass m_e of the emitter, m_ox by the electron mass for motion along x in the nitride, and φ by the electron barrier.

STEP 4: HOW MUCH THE APPROXIMATION COSTS

The expansion in step 3 can be bounded from both sides. Let s = w/φ ≥ 0. The function (1 + s)^(3/2) has a positive second derivative, so it lies on or above its tangent 1 + 3s/2. Its third derivative, −(3/8)(1 + s)^(−3/2), is negative, so by Taylor's theorem the function lies on or below the parabola 1 + 3s/2 + 3s²/8.

Since s = ud/φ and d/φ = 2F/(3B), the quadratic term contributes at most

(B/F)(3/8)(2Fu/(3B))² = u²F/(6B)

to the exponent. Using exp(−z) ≥ 1 − z, we obtain

exp(−B/F − u)[1 − u²F/(6B)] ≤ D ≤ exp(−B/F − u).

Multiply by u and integrate from 0 to W/d. The upper bound gives G(W/d). In the lower bound, the subtracted term contains the integral of u³ exp(−u), which is at most its value 6 for an infinite upper limit. The factor 6 cancels, leaving

G(W/d) − F/B ≤ J/[A F² exp(−B/F)] ≤ G(W/d), (9)

where J is the full integral (4). Because W/d = 3WB/(2φF), both bounds tend to 1 when F/B tends to zero at fixed W and φ, provided t is large enough to keep premise 6 satisfied. Equation (8) is thus the leading term of (4) for small F/B. Since G is below 1, it also overestimates (4) at any finite field.

STEP 5: WHAT YOUR PLOT CONTAINS

Divide (8) by F² and take the logarithm, with J/F² expressed in a fixed unit:

ln(J/F²) = ln A − B/F. (10)

Against 1/F this is a straight line with slope −B and intercept ln A. The slope alone gives the product √m_ox φ^(3/2), not the barrier and the mass separately. If m_h is known, the intercept supplies the missing relation. Multiplying A by B² removes m_ox:

A B² = 2q m_h φ²/(9π²ħ³),

so that

φ = 3πB √[ħ³A/(2q m_h)], m_ox = 9q²ħ²B²/(32φ³). (11)

The intercept depends on the area by which you divide the current. If that area is taken twice too large, A comes out at half its value, φ is too small by a factor √2, and m_ox is too large by a factor 2√2.

The sensitivity to the field follows by differentiating (8):

d ln J/d ln F = 2 + B/F. (12)

At fixed Vox, a small relative error in the nitride thickness gives an equally large relative error in F, and hence one 2 + B/F times larger in the predicted J.

A NUMERICAL ILLUSTRATION

Take a nitride film of thickness 6 nm at a field of 0.5 V/nm. The material parameters are assumed values for a model Si/Si₃N₄ junction: a hole density of 3 × 10²⁰ cm⁻³ in the emitter, m_h = 0.5 and m_ox = 0.4 free-electron masses, and φ = 1.6 eV measured from the hole Fermi level. The currents below are therefore those of the model.

First, the premises on energy. A filled sphere of radius k_F with two spin states holds k_F³/(3π²) holes per unit volume, so

W = ħ²(3π²p)^(2/3)/(2m_h),

where p is the hole density. This gives W = 0.327 eV. The voltage across the film is Vox = 3.00 V, and qVox exceeds φ + W = 1.93 eV, so premise 6 holds. A hole at the Fermi level emerges at x = φ/(qF) = 3.20 nm, inside the film.

Next, the two constants. Equations (2) and (8) give

B = 8.74 V/nm,
A = 1.20 × 10⁻⁶ A/V².

At the chosen field B/F = 17.5, and the exponential factor is 2.54 × 10⁻⁸. The Fowler-Nordheim current density is

J = A F² exp(−B/F) = 0.766 A/cm².

Now the check on the approximation. The decay energy (6) is d = 61.0 meV, so W/d = 5.36 and G(W/d) = 0.970. The bounds (9) place the full integral (4) between 0.913 and 0.970 times the Fowler-Nordheim value. Numerical integration of (4) gives a ratio of 0.928, or J = 0.711 A/cm².

By (12) the local power of the field is 2 + B/F = 19.5. A thickness error of one percent at fixed Vox thus shifts the predicted current by about 19 percent, to first order in the error.

Finally, the slope. Suppose you measured the model junction at 0.45 V/nm and 0.55 V/nm and joined the two points in the plot of ln(J/F²) against 1/F. With J from the full integral (4), the slope of that chord is −8.67 V/nm, against −B = −8.74 V/nm. The chord is less steep than the ideal line by 0.87 percent, because the ratio in (9) falls as the field rises between these two points. For this model, then, reading B from the chord reproduces the constant in (2) to within two percent.